# Logarithmic height fluctuations of a rough surface with isotropic stiffness: verification in Python

```python
"""Thermal height differences on a rough crystal surface.

Result under test: for the free energy F = (S/2) * integral |grad h|^2,
    G(r) = <[h(r)-h(0)]^2> = kT/(pi S) * [ln(cutoff*r/2) + Euler gamma]
at separations r well above the cutoff length and well below the facet size.
h: height, S: isotropic stiffness (energy/area), kT: thermal energy,
cutoff: largest wave number, d: layer height, a: side of the lateral cell.
Reduced lattice tests use a = d = S = 1. Example units: eV, nm, K, s.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import j0

EULER = np.euler_gamma

# ---------- stiffness from the orientation-dependent surface tension ----------
p, g0, g1, g2, g3 = sp.symbols("p g0 g1 g2 g3", real=True)
angle = sp.atan(p)
tension = g0 + g1 * angle + g2 * angle**2 / 2 + g3 * angle**3
projected_energy = tension * sp.sqrt(1 + p**2)
curvature = sp.diff(projected_energy, p, 2).subs(p, 0)
assert sp.simplify(curvature - (g0 + g2)) == 0

# ---------- angular average and radial integral ----------
directions = 2 * np.pi * np.arange(400) / 400
for x in (0.7, 5.0, 40.0):
    assert abs(np.mean(np.cos(x * np.cos(directions))) - j0(x)) < 1e-10

nodes, weights = np.polynomial.legendre.leggauss(16)


def radial_integral(upper):
    """Integral of (1-J0(x))/x from 0 to upper, by panels."""
    edges = np.linspace(0.0, upper, int(upper / 2) + 3)
    half = np.diff(edges)[:, None] / 2
    x = (edges[:-1, None] + edges[1:, None]) / 2 + half * nodes
    return float(np.sum(half * weights * (1 - j0(x)) / x))


for upper in (20.0, 100.0, 1000.0):
    remainder = radial_integral(upper) - (np.log(upper / 2) + EULER)
    assert abs(remainder) < 1.1 * np.sqrt(2 / np.pi) * upper**-1.5


# ---------- sums over the modes of a periodic square lattice ----------
def lattice_covariance(size, stiff_x=1.0, stiff_y=1.0):
    """Height covariance per unit kT, uniform mode removed."""
    k = 2 * np.pi * np.fft.fftfreq(size)
    energy = (stiff_x * (2 - 2 * np.cos(k))[:, None]
              + stiff_y * (2 - 2 * np.cos(k))[None, :])
    energy[0, 0] = 1.0
    response = 1 / energy
    response[0, 0] = 0.0
    return np.fft.ifft2(response).real


def lattice_difference(size, stiff_x=1.0, stiff_y=1.0):
    cov = lattice_covariance(size, stiff_x, stiff_y)
    return 2 * (cov[0, 0] - cov)


size = 1024
G_lattice = lattice_difference(size)
lattice_constant = EULER + 1.5 * np.log(2)
for ix, iy in ((8, 0), (32, 0), (32, 32), (64, 0)):
    r = np.hypot(ix, iy)
    law = (np.log(r) + lattice_constant) / np.pi - r**2 / (2 * size**2)
    assert abs(G_lattice[ix, iy] - law) < 1e-3
lattice_slope = (G_lattice[32, 0] - G_lattice[8, 0]) / np.log(4)
assert abs(lattice_slope * np.pi - 1) < 0.005
# loss caused by the finite periodic facet
loss = (np.log(128) + lattice_constant) / np.pi - G_lattice[128, 0]
assert abs(loss - 128**2 / (2 * size**2)) < 2e-4
# mean-square slope with one mode per cell
assert abs(G_lattice[1, 0] + G_lattice[0, 1] - 1) < 1e-5

# unequal stiffnesses: geometric mean in the slope, shift between directions
G_aniso = lattice_difference(size, 2.0, 0.5)
assert abs((G_aniso[32, 0] - G_aniso[8, 0]) * np.pi / np.log(4) - 1) < 0.01
shift = G_aniso[0, 32] - G_aniso[32, 0]
assert abs(shift - 0.5 * np.log(2.0 / 0.5) / np.pi) < 0.005

# ---------- fading of the layer-locking energy ----------
variance = 0.05
average_cos = quad(lambda u: np.cos(2 * np.pi * u)
                   * np.exp(-u * u / (2 * variance))
                   / np.sqrt(2 * np.pi * variance), -3, 3, limit=200)[0]
assert abs(average_cos - np.exp(-0.5 * (2 * np.pi)**2 * variance)) < 1e-8
width_gain = lattice_covariance(512)[0, 0] - lattice_covariance(128)[0, 0]
locking_exponent = 0.5 * (2 * np.pi)**2 * width_gain / np.log(4)
assert abs(locking_exponent - np.pi) < 0.01

# ---------- example inputs: round values, hot open silver face ----------
T = 1000.0            # K
S = 5.0               # eV/nm^2
d = 0.14              # nm
a = 0.35              # nm
facet = 1000.0        # nm
transfer_D = 1.0e9    # nm^2/s, rough mass-transfer diffusivity
vapour_torr = 5.0e-6  # Torr, rough vapour pressure
mass_u = 107.87       # atomic mass of silver
k_eV = const.k / const.e
kT = k_eV * T
reduced_T = kT / (S * d**2)

# ---------- Metropolis sampling from the energy alone ----------
L, replicas, sweeps, burn = 16, 96, 1500, 300
separations = (1, 2, 4, 8)
parity = np.add.outer(np.arange(L), np.arange(L)) % 2


def sample(temperature, integer_heights, seed):
    """G at the separations, one row per independent replica."""
    rng = np.random.default_rng(seed)
    h = np.zeros((replicas, L, L))
    total = np.zeros((replicas, len(separations)))
    count = 0
    for sweep in range(sweeps):
        for colour in (0, 1):
            neighbours = (np.roll(h, 1, 1) + np.roll(h, -1, 1)
                          + np.roll(h, 1, 2) + np.roll(h, -1, 2))
            if integer_heights:
                step = 2.0 * rng.integers(0, 2, h.shape) - 1.0
            else:
                step = 3.0 * rng.random(h.shape) - 1.5
            dE = step * (4 * h - neighbours) + 2 * step**2
            chance = np.exp(np.minimum(0.0, -dE / temperature))
            accept = (rng.random(h.shape) < chance) & (parity == colour)
            h += step * accept
        if sweep >= burn and sweep % 4 == 0:
            for j, r in enumerate(separations):
                for axis in (1, 2):
                    diff = h - np.roll(h, r, axis)
                    total[:, j] += 0.5 * np.mean(diff**2, axis=(1, 2))
            count += 1
    return total / count


small_G = lattice_difference(L)[list(separations), 0]


def ratio_to_gaussian(samples, temperature):
    ratio = samples / (temperature * small_G)
    return ratio.mean(0), ratio.std(0, ddof=1) / np.sqrt(replicas)


free_ratio, free_err = ratio_to_gaussian(sample(1.0, False, 11), 1.0)
assert np.all(free_err < 0.03)
assert np.all(np.abs(free_ratio - 1) < 5 * free_err)

rough_samples = sample(reduced_T, True, 12)
rough_ratio, rough_err = ratio_to_gaussian(rough_samples, reduced_T)
assert rough_err[3] < 0.03
assert 0.85 < rough_ratio[3] < 1 + 4 * rough_err[3]
gaussian_growth = small_G[3] - small_G[1]
rough_mean = rough_samples.mean(0)
rough_growth = (rough_mean[3] - rough_mean[1]) / (reduced_T * gaussian_growth)
assert rough_growth > 0.8

cold_T = 0.4
cold_mean = sample(cold_T, True, 13).mean(0)
cold_growth = (cold_mean[3] - cold_mean[1]) / (cold_T * gaussian_growth)
assert abs(cold_growth) < 0.2

# ---------- example results ----------
coefficient = kT / (np.pi * S)
cutoff = np.sqrt(4 * np.pi) / a
exponent = np.pi * reduced_T
assert exponent > 2
T_rough = 2 * S * d**2 / (np.pi * k_eV)
smallest_coefficient = 2 * d**2 / np.pi**2


def G_log(r):
    return coefficient * (np.log(cutoff * r / 2) + EULER)


def G_integral(r):
    return coefficient * radial_integral(cutoff * r)


for r in (10.0, 100.0):
    assert abs(G_log(r) / G_integral(r) - 1) < 0.002

# ---------- steep slopes, for an isotropic surface tension ----------
hermite_x, hermite_w = np.polynomial.hermite_e.hermegauss(60)
pair_weight = np.outer(hermite_w, hermite_w) / (2 * np.pi)


def softened_stiffness(mean_square_slope):
    """Gaussian average of the curvature of sqrt(1+slope^2)."""
    s = hermite_x * np.sqrt(mean_square_slope / 2)
    sx, sy = s[:, None], s[None, :]
    return np.sum(pair_weight * (1 + sy**2) / (1 + sx**2 + sy**2)**1.5)


assert abs(softened_stiffness(0.01) - (1 - 0.01)) < 3 * 0.01**2
slope2 = kT / (S * a**2)
softening = 1 - softened_stiffness(slope2)

# ---------- relaxation by surface diffusion ----------
atom_volume = a**2 * d
B = transfer_D * S * atom_volume**2 / (a**2 * kT)
points = 400
dx = facet / points
q_long = 2 * np.pi / facet
wave = np.cos(q_long * dx * np.arange(points))


def second_derivative(f):
    return (np.roll(f, 1) - 2 * f + np.roll(f, -1)) / dx**2


chemical_potential = -atom_volume * S * second_derivative(wave)
mobility = transfer_D / (a**2 * kT)
growth_speed = atom_volume * mobility * second_derivative(chemical_potential)
decay_rate = -growth_speed[0] / wave[0]
assert abs(decay_rate / (B * q_long**4) - 1) < 1e-3

# ---------- evaporation into vacuum ----------
mass = mass_u * const.atomic_mass
pressure = vapour_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * T)
speed = np.sqrt(const.k * T / mass)
one_way = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(pressure / (const.k * T) * speed * one_way / flux - 1) < 1e-8
layers_per_second = flux * (a * 1e-9)**2

# ---------- printed numbers ----------
print(f"temperature T = {T:.0f} K")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"stiffness S = {S:.1f} eV/nm^2")
print(f"layer height d = {d:.2f} nm")
print(f"lateral cell side a = {a:.2f} nm")
print(f"facet side = {facet:.0f} nm")
print(f"cutoff wave number = {cutoff:.3f} 1/nm")
print(f"coefficient kT/(pi S) = {coefficient:.6f} nm^2")
print(f"same coefficient = {coefficient * 100:.4f} angstrom^2")
print(f"growth of G per decade = {coefficient * np.log(10):.5f} nm^2")
for r in (1.0, 10.0, 100.0):
    print(f"r = {r:.0f} nm: G from log law = {G_log(r):.5f} nm^2")
    print(f"r = {r:.0f} nm: G from integral = {G_integral(r):.5f} nm^2")
    print(f"r = {r:.0f} nm: rms difference = {np.sqrt(G_integral(r)):.4f} nm")
print(f"kT/(S d^2) = {reduced_T:.4f} (no unit)")
print(f"locking exponent Delta = {exponent:.3f} (no unit)")
print(f"roughening T if S is long-wave stiffness = {T_rough:.0f} K")
print(f"smallest rough coefficient, untilted = {smallest_coefficient:.6f} nm^2")
print(f"locking power law at 100 nm = {(100 / a)**(2 - exponent):.4f} (no unit)")
print(f"lattice slope times pi = {lattice_slope * np.pi:.5f} (no unit)")
print(f"sampled/Gaussian G, free, r=8a: {free_ratio[3]:.3f} (no unit)")
print(f"its standard error: {free_err[3]:.3f} (no unit)")
print(f"sampled/Gaussian G, layers, r=8a: {rough_ratio[3]:.3f} (no unit)")
print(f"its standard error: {rough_err[3]:.3f} (no unit)")
print(f"growth 2a to 8a over Gaussian, layers: {rough_growth:.3f} (no unit)")
print(f"cold test kT/(S d^2) = {cold_T:.1f} (no unit)")
print(f"growth 2a to 8a over Gaussian, cold: {cold_growth:.4f} (no unit)")
print(f"mean-square slope = {slope2:.4f} (no unit)")
print(f"stiffness loss, single Gaussian average = {100 * softening:.1f} %")
aniso_shift = coefficient * 0.5 * np.log(2)
print(f"direction shift, stiffness ratio 2 = {aniso_shift:.5f} nm^2")
facet_loss = kT * 100**2 / (2 * S * facet**2)
print(f"finite-facet loss of G at 100 nm = {facet_loss:.6f} nm^2")
G_square = coefficient * (np.log(100 / a) + lattice_constant)
print(f"G at 100 nm, square-lattice cutoff = {G_square:.5f} nm^2")
print(f"mass-transfer diffusivity = {transfer_D:.1e} nm^2/s")
print(f"relaxation coefficient B = {B:.3e} nm^4/s")
print(f"relaxation time at q = 1/(100 nm) = {100**4 / B:.2f} s")
print(f"relaxation time of longest facet wave = {1 / decay_rate:.2f} s")
print(f"silver atomic mass = {mass_u:.2f} u")
print(f"rough vapour pressure = {vapour_torr:.1e} Torr")
print(f"evaporation into vacuum = {layers_per_second:.2f} layers/s")
print("every check passed")
```

Output:

```
temperature T = 1000 K
thermal energy kT = 0.08617 eV
stiffness S = 5.0 eV/nm^2
layer height d = 0.14 nm
lateral cell side a = 0.35 nm
facet side = 1000 nm
cutoff wave number = 10.128 1/nm
coefficient kT/(pi S) = 0.005486 nm^2
same coefficient = 0.5486 angstrom^2
growth of G per decade = 0.01263 nm^2
r = 1 nm: G from log law = 0.01207 nm^2
r = 1 nm: G from integral = 0.01203 nm^2
r = 1 nm: rms difference = 0.1097 nm
r = 10 nm: G from log law = 0.02470 nm^2
r = 10 nm: G from integral = 0.02470 nm^2
r = 10 nm: rms difference = 0.1572 nm
r = 100 nm: G from log law = 0.03733 nm^2
r = 100 nm: G from integral = 0.03733 nm^2
r = 100 nm: rms difference = 0.1932 nm
kT/(S d^2) = 0.8793 (no unit)
locking exponent Delta = 2.762 (no unit)
roughening T if S is long-wave stiffness = 724 K
smallest rough coefficient, untilted = 0.003972 nm^2
locking power law at 100 nm = 0.0134 (no unit)
lattice slope times pi = 0.99988 (no unit)
sampled/Gaussian G, free, r=8a: 0.993 (no unit)
its standard error: 0.003 (no unit)
sampled/Gaussian G, layers, r=8a: 0.985 (no unit)
its standard error: 0.003 (no unit)
growth 2a to 8a over Gaussian, layers: 0.986 (no unit)
cold test kT/(S d^2) = 0.4 (no unit)
growth 2a to 8a over Gaussian, cold: 0.0049 (no unit)
mean-square slope = 0.1407 (no unit)
stiffness loss, single Gaussian average = 10.9 %
direction shift, stiffness ratio 2 = 0.00190 nm^2
finite-facet loss of G at 100 nm = 0.000086 nm^2
G at 100 nm, square-lattice cutoff = 0.03989 nm^2
mass-transfer diffusivity = 1.0e+09 nm^2/s
relaxation coefficient B = 1.393e+08 nm^4/s
relaxation time at q = 1/(100 nm) = 0.72 s
relaxation time of longest facet wave = 4.61 s
silver atomic mass = 107.87 u
rough vapour pressure = 5.0e-06 Torr
evaporation into vacuum = 0.66 layers/s
every check passed
```
